Die survival and lifetime scaling when segments share one gamma-distributed defect intensity, part 2

A die contains N equal segments of closely spaced copper lines in a low-k dielectric, under constant voltage and temperature, and fails when its first segment fails. The question is how its survival and failure times follow from tests on single segments pooled over many dies.

Let t be the time under stress, τ the time scale for one segment and β > 0 the shape parameter. The dimensionless load is

x = (t/τ)^β.

Each die has a defect intensity G, shared by all its segments. Given G, the segments are independent and each survives with probability exp(−G x), a Weibull law of slope β. From die to die, G follows a gamma law with mean 1, variance 1/α and density

f(g) = α^α g^(α−1) exp(−α g)/Γ(α).

E[…] denotes an average. The segment survival (the marginal, which pooled segment tests measure) and the die survival are

S_1 = (1 + x/α)^(−α),

S_N = (1 + N x/α)^(−α).

The product rule instead takes S_1^N for the die. It would be correct if each segment had its own independent intensity. With shared G the die survives better, by a convexity argument: for a conditional segment survival Y that varies from die to die, and N > 1, E[Y^N] exceeds (E[Y])^N.

Let t_p(N) be the time at which a fraction p of the dies has failed. For any shared law of G that does not depend on N,

t_p(N) = N^(−1/β) t_p(1),

so the die curve is the segment curve shifted on a logarithmic time axis, without change of shape.

With z = x/α, the function

φ(z) = z/[(1+z) ln(1+z)]

is the derivative of ln ln(1+z) with respect to ln z, and falls steadily from its limit 1 at z = 0.

The table at the end also lists the effective number of independent segments, N_eff = ln S_N/ln S_1, and the mean G of the dies still alive, α/(α + N x).

The example has N = 1000 segments of 1 mm, β = 1.3, α = 2 and τ = 1000 h.

### Quantiles with and without sharing

To find the times explicitly, set S_N = 1 − p and define L = −ln(1−p), which is close to p when p is small. Then

(1 + N x/α)^(−α) = exp(−L), so N x/α = exp(L/α) − 1,

and

t_p(shared) = τ {(α/N)[exp(L/α) − 1]}^(1/β).

For the product rule, (1 + x/α)^(−αN) = exp(−L), which gives

t_p(product) = τ {α[exp(L/(αN)) − 1]}^(1/β).

In the second formula N stands inside the exponential, so its quantiles do not shift by exactly N^(−1/β). For L/(αN) ≪ 1, however, the bracket is L/(αN) to leading order, and

t_p(product) ≈ τ (L/N)^(1/β).

This is a Weibull law of slope β. Between two large values of N, the product rule thus also approaches the N^(−1/β) shift. What differs is the total shift from one segment to a long die.

For the segment median, exp(L/α) = 2^(1/2), and

x = 2(√2 − 1) = 0.828, t = 1000 h × 0.828^(1/1.3) = 865 h.

The exact divisor is 1000^(1/1.3) = 203, so the die median is 865/203 = 4.26 h. The product rule gives 3.72 h, a divisor of 233. The ratio of the two divisors follows from the formulas above: it is (0.828/ln 2)^(1/1.3) = 1.15.

A test that compares the medians of the two lengths can therefore mislead if the wrong correlation is assumed. If the intensities were in fact independent, equating the divisor 233 to N^(1/β) would give β = ln 1000/ln 233 = 1.27 instead of 1.3.

### The gain disappears at low failure levels

Reliability targets concern small p. To compare the two times there, with the same segment marginal in both, expand the exponentials for L ≪ α:

x(shared) = (L/N)[1 + L/(2α) + …]

x(product) = (L/N)[1 + L/(2αN) + …]

Dividing gives 1 + (L/(2α))(1 − 1/N) to first order in L. Since time is proportional to x^(1/β), raise this to the power 1/β:

t_p(shared)/t_p(product) ≈ 1 + L(1 − 1/N)/(2αβ).

For p = 0.01, L = 0.01005 and the gain is 0.01005 × 0.999/(2 × 2 × 1.3) = 0.19 %. For p = 100 ppm it is 0.002 %. At the median, where the expansion no longer applies, the full formulas give 15 %.

For any law of G the leading gain is L (1 − 1/N) Var G/(2β). It can be large if a fraction of very poor dies smaller than p carries much of the mean of G, since those dies have then already failed. For the gamma law with L ≪ α, the higher survival of the die is real, but it brings almost nothing at a ppm target. This statement presumes that the segment survival is known correctly down to the very small failed fractions that matter for the die. If that part of the curve is extrapolated from data near the median, the spread of G has a large effect, whether or not the segments of a die share it, as shown below.

### The apparent Weibull slope

Breakdown data are commonly plotted as ln(−ln S) against ln t, where a Weibull law is a straight line whose slope is its shape parameter. For the segment marginal,

−ln S_1 = α ln(1+z), z = x/α.

Since ln z = β ln t + constant, the local slope is

m = d ln(−ln S_1)/d ln t = β d ln ln(1+z)/d ln z = β φ(z).

Because φ < 1 for z > 0, the local slope lies below β, and it falls as time goes on. The spread of G broadens the pooled distribution. The true β appears in the early tail, where z → 0.

At the segment median, z = √2 − 1 = 0.414 and ln(1+z) = (ln 2)/2 = 0.347. Hence

m = 1.3 × 0.414/(1.414 × 0.347) = 1.10.

The shared die has the same slope, 1.10, at its own median, since its curve is the segment curve moved sideways. With independent intensities the die would show 1.30 there. The reason is that −ln(S_1^N) = N(−ln S_1): the factor N moves the curve vertically, and the die median then samples the early part of the segment curve, where the slope is close to β.

This gives a way to distinguish the two cases. If long structures show the same reduced slope as short ones at equal percentile, the data agree with a shared intensity. If the slope rises towards a limit as the length grows, at least part of the variation is not common to the whole structure. A limit equal to β means that no part is common to the whole structure, although neighbouring segments may still share an intensity over a shorter length; a limit below β points to both kinds of variation together. The comparison requires the same stress and the same population of dies for both lengths. It also presumes a Weibull law at fixed G: a hazard that is not a pure power of time can make the slope rise with length even when G is fully shared.

### Extrapolating the apparent slope

Suppose that one draws the tangent at the segment median t_50 and treats it as a Weibull law:

−ln S ≈ ln 2 · (t/t_50)^m.

Multiplying by N for the die and setting the result equal to L gives

t = t_50 [L/(N ln 2)]^(1/m).

With L = 10^(−4) for 100 ppm, t_50 = 865 h and m = 1.099, this yields 1.85 s. The shared model gives

t = 1000 h × (10^(−4)/1000)^(1/1.3) = 0.00413 h = 14.9 s.

The estimate is too short by a factor of 8.0. Its sign can be understood from the geometry. The local slope β φ(z) falls with time, so the curve of ln(−ln S_1) against ln t is concave and lies below its tangent on both sides of the median. The tangent overstates failures and therefore understates the time. For the gamma law the estimate is therefore safe, at the price of rejecting a sound process. For another law of G it need not be. A few very poor dies can dominate the early failures while the slope at the median stays close to β, and the tangent may then give too long a time.

It does not matter here whether one thinks of the factor N as a product of survivals or as a shift N^(−1/m). For a Weibull marginal the two are the same operation. The error lies in taking m for β. Its size depends on how the line is drawn: a fit that gives more weight to the late failures has a lower slope and can be much further off.

A better value of β comes from the shift itself. Suppose that structures with length ratio N share the same law of G, that each structure lies within one die of uniform intensity, and that the law at fixed G is a Weibull law. Then at any percentile

β = ln N/ln[t_p(1)/t_p(N)].

In the example this is 6.908/ln(203.1) = 1.30, even though the local slope at both medians is 1.10. If the intensity also varies within a die, the formula gives too low a β, with an error that vanishes as p → 0; the larger the variation within the die, the lower the percentile must be.

### The example beside a real dielectric

The parameters are meant for the regime of SiCOH, a low-k dielectric, between copper lines under accelerated stress. They are rough typical values: 40 nm spacing, 12 V, 398 K, a slope β slightly above 1, and a lifetime that falls with field E as exp(−γE) with γ = 4.5 cm/MV. A slope read from pooled data is the apparent slope, so the conditional β of a real dielectric may be larger than the value taken here. The stress field is 12 V/40 nm = 3 MV/cm, far above a field of use, and the seconds and hours quoted here are not service lifetimes. The total line length of 1 m is that of a large test structure; a product may contain much more. Real dies break the assumption of one uniform intensity, since spacing and temperature also vary within a die. For the spacing variation assumed below, the die median departs from N^(−1/β) times the segment median by about 6 %. A die that is 3 K hotter than assumed has its median shortened by 16 %.

### Where the shared intensity may come from

One possible origin is a line spacing s that differs from die to die. With τ proportional to exp(−γE), a field change δE multiplies x by exp(βγ δE), and this factor plays the part of G. Since E = V/s at fixed voltage, δE = −E δs/s to first order, and

δ ln G = −βγE δs/s = −(1.3 × 4.5 × 3) δs/s = −17.55 δs/s.

The spread of ln G for the gamma law follows from its moments. Integrating g^q f(g) gives

E[G^q] = Γ(α+q)/(Γ(α) α^q).

The logarithm of E[exp(q ln G)] has as its second derivative at q = 0 the variance of ln G. The term −q ln α is linear and drops out, which leaves the trigamma function ψ′(α), the second derivative of ln Γ(α). For α = 2 it is π²/6 − 1 = 0.645, so the standard deviation of ln G is 0.803. The corresponding relative spread of the spacing is 0.803/17.55 = 4.6 %, or 1.8 nm. A modest variation in geometry is thus enough to give ln G the same standard deviation as the gamma law with α = 2.

A normal distribution of spacing does not give exactly a gamma law for G. With this standard deviation, a cut-off at five standard deviations and the mean of G held at 1, the die time changes by +0.3 % at p = 0.01 and by +10 % at the median, relative to the gamma result. The shift N^(−1/β) remains exact, because the intensity is still shared.

### Variation within a die

Now let each segment also have its own independent factor H, so that its conditional survival is exp(−G H x). Averaging over H at fixed G gives a function M(Gx) = E[exp(−G H x)], and

S_N = E[M(Gx)^N].

The convexity argument of the first half applies with Y = M(Gx), so the die still survives better than the product. But N no longer enters only through N x, and the exact shift is lost.

The sign of the deviation can be derived. Convexity of the exponential gives M(Gx) > exp(−G x E[H]), so a single segment lives longer than its mean hazard suggests. In a long die, failures occur at small x, where M(Gx)^N ≈ exp(−N G x E[H]), and the mean hazard governs. The die is therefore shorter-lived than N^(−1/β) times the segment time.

For an assumed spacing variation of 1.0 nm from segment to segment, with ln H linear in the spacing, the deviation is −6 % at the median and −0.1 % at p = 0.01.

### Temperature

With an activation energy E_a = 0.8 eV, again a rough value, a die that is 3 K hotter than assumed has its times multiplied by

exp[(E_a/k)(1/401 K − 1/398 K)] = 0.84.

A linear gradient of ±3 K about 398 K matters much less. The hazards of the segments add, so the first-order effects of the hot and cold halves cancel. The remaining factor on the die time is 0.994.

### Carrying α to the field of use

If G comes from spacing, its spread can depend on the field. At 1 V the field is 0.25 MV/cm. With the same β, the same relative spacing spread and the law exp(−γE), the standard deviation of ln G falls in proportion to E, by a factor of 12, to 0.067. Solving ψ′(α) = 0.067² gives α ≈ 220.

The outcome depends on the field law. Let ln τ = constant − c√E, and match its slope to γ at the stress field E_0. Then c/(2√E_0) = γ, so c = 2γ√E_0, and the sensitivity to a relative change of field is

−d ln τ/d ln E = c√E/2 = γ√(E_0 E).

This falls only as √E, and the same calculation gives α ≈ 19. Other laws behave differently. For a power law, τ proportional to E^(−n), the sensitivity is n at every field and the spread of ln G does not change. For ln τ = constant + c/E the sensitivity is c/E, and the spread grows as the field falls.

With a gamma law at each of these values of α, the median gain over the product rule falls from 15 % under stress to 0.1 % for the linear law and 1.4 % for the square-root law. The normal spacing law itself gives about 26 % under stress, since its die median is another 10 % longer. A value of α measured under stress should therefore not be carried to use conditions unless the origin of the intensity and the field law are known. If G reflects a density of defects that multiplies the hazard equally at all fields, α stays the same.

The values used in both halves are listed in the numerical output that follows.

Table of computed values

```
beta = 1.3, alpha = 2.0, segments N = 1000
segment time scale tau = 1000 h
segment length = 1 mm, die total = 1 m
spacing = 40 nm, voltage = 12 V
stress field = 3.00 MV/cm, temperature = 398 K
field slope = 4.5 cm/MV, activation = 0.8 eV
exact time-scale divisor N^(1/beta) = 203.1
t = 1 h: N*x = 0.1259, S shared = 0.8851, product = 0.8817, N_eff = 969.8
t = 5 h: N*x = 1.0201, S shared = 0.4385, product = 0.3606, N_eff = 808.2
t = 20 h: N*x = 6.1850, S shared = 0.0597, product = 0.0021, N_eff = 456.4
mean G of dies alive at 5 h = 0.662
segment median = 865.2 h
die median, shared = 4.260 h, product = 3.715 h
product-rule median divisor = 232.9
quantile gain shared/product at p = 0.0001: 0.0019 %
quantile gain shared/product at p = 0.01: 0.1934 %
quantile gain shared/product at p = 0.5: 14.6840 %
local slope at median: segment = 1.099, shared die = 1.099, product die = 1.300
die time at p = 0.0001: 14.85 s
tangent-Weibull estimate: 1.85 s, too short by factor 8.03
Neglected effects
sd of ln G = 0.803, equivalent die-to-die spacing sd = 1.83 nm
spacing law instead of gamma, equal mean G, p = 0.01: time change +0.32 %
spacing law instead of gamma, equal mean G, p = 0.5: time change +10.05 %
within-die segment spacing sd = 1.0 nm
  die/segment time ratio over N^(-1/beta), p = 0.01: 0.9988
  die/segment time ratio over N^(-1/beta), p = 0.5: 0.9361
whole die hotter by 3 K: time factor 0.840
linear gradient +/-3 K: time factor 0.9938
use voltage = 1 V, use field = 0.25 MV/cm
alpha at use field: linear-E law 223.8, sqrt(E) law 19.1
median gain: stress 14.68 %, use linear-E 0.119 %, use sqrt(E) 1.41 %
```
